# Why neutral-vacancy electrons stay in MgO cavities but can reach titanium: verification in Python

```python
"""
Neutral oxygen vacancy: do its two electrons stay in the cavity or move to cations?
Result under test: with D = cation level - cavity level, on-site repulsions Uc, Um,
intersite repulsions Vcm, Vmm and one-electron relaxation energies lc, lm,
  E(one moved) - E(cavity pair) = D - Uc + Vcm + 3 lc - lm
  E(two moved) - E(cavity pair) = 2 D - Uc + Vmm + 4 lc - 2 lm
for zero hopping; hopping t adds the perturbative corrections tested below.
Site 0 is the cavity, sites 1..N are cations. Energies in eV.
Lattice variable y = K q / g is the displacement in units of that for one electron.
Independent side: two-electron diagonalization plus numerical lattice minimisation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf, erfc
from pyscf import gto, scf

rng = np.random.default_rng(4)
common = dict(Uc=3.0, Um=4.0, Vcm=1.2, Vmm=0.5, lc=0.2, lm=0.6, tcc=0.0)
mgo = dict(common, D=6.0, N=6, t=0.5)
tio2 = dict(common, D=0.8, N=3, t=0.1)


# ---------- two electrons on the cavity and its cations ----------
def solve(p, y, triplet=False):
    """Total energy and site occupations at fixed lattice variables y."""
    m = p["N"] + 1
    lam = np.array([p["lc"]] + [p["lm"]] * p["N"])
    h = np.full((m, m), -p["tcc"])
    h[0, :] = h[:, 0] = -p["t"]
    np.fill_diagonal(h, np.array([0.0] + [p["D"]] * p["N"]) - 2 * lam * y)
    w = np.full((m, m), p["Vmm"])
    w[0, :] = w[:, 0] = p["Vcm"]
    np.fill_diagonal(w, [p["Uc"]] + [p["Um"]] * p["N"])
    one = np.eye(m)
    ham = np.kron(h, one) + np.kron(one, h) + np.diag(w.ravel())
    swap = np.eye(m * m).reshape(m, m, m, m).transpose(1, 0, 2, 3).reshape(m * m, m * m)
    sign = -1.0 if triplet else 1.0
    # the unwanted exchange symmetry is lifted by 100 eV
    ham = ham + 50.0 * (np.eye(m * m) - sign * swap)
    values, vectors = np.linalg.eigh(ham)
    prob = vectors[:, 0].reshape(m, m) ** 2
    return values[0] + np.sum(lam * y**2), prob.sum(0) + prob.sum(1)


def configuration(p, *occupations):
    y = np.zeros(p["N"] + 1)
    y[:len(occupations)] = occupations
    return y


def relax(p, start):
    noisy = start + 0.01 * rng.standard_normal(len(start))
    best = minimize(lambda y: solve(p, y)[0], noisy, method="BFGS")
    energy, n = solve(p, best.x)
    return energy, n, best.x


def ground(p):
    starts = [configuration(p, *c) for c in ((2,), (1, 1), (0, 1, 1), (0, 2))]
    starts += [rng.uniform(0, 1, p["N"] + 1) for _ in range(2)]
    return min((relax(p, s) for s in starts), key=lambda result: result[0])


def configuration_energies(p):
    """Derived zero-hopping energies; key = electrons left in the cavity."""
    return {"2": p["Uc"] - 4 * p["lc"],
            "1": p["D"] + p["Vcm"] - p["lc"] - p["lm"],
            "0": 2 * p["D"] + p["Vmm"] - 2 * p["lm"],
            "0 same cation": 2 * p["D"] + p["Um"] - 4 * p["lm"]}


# zero hopping: energies, integer occupations and both boundaries of the mixed window
low_edge = tio2["Vcm"] - tio2["Vmm"] - tio2["lc"] + tio2["lm"]
high_edge = tio2["Uc"] - tio2["Vcm"] - 3 * tio2["lc"] + tio2["lm"]
for d in (0.5, low_edge - 0.08, low_edge + 0.08, high_edge - 0.08, high_edge + 0.08, 6.0):
    p = dict(tio2, t=0.0, D=d)
    energy, n, _ = ground(p)
    formula = configuration_energies(p)
    winner = min(formula, key=formula.get)
    assert abs(energy - formula[winner]) < 1e-5
    assert abs(n[0] - int(winner[0])) < 1e-5
    expected = 0 if d < low_edge else (1 if d < high_edge else 2)
    assert abs(n[0] - expected) < 1e-5
# pairing on one cation appears on the predicted side of Um - Vmm = 2 lm
for um, paired in ((tio2["Vmm"] + 2 * tio2["lm"] - 0.1, True),
                   (tio2["Vmm"] + 2 * tio2["lm"] + 0.1, False)):
    p = dict(tio2, t=0.0, Um=um)
    assert (ground(p)[1][1:].max() > 1.5) == paired


def cavity_gap(p):
    return p["D"] - p["Uc"] + p["Vcm"] + 4 * p["lc"]


# weak hopping from the cavity pair, lattice free to respond
weak = dict(mgo, t=0.05)
e_weak, n_weak, _ = relax(weak, configuration(weak, 2))
gain = configuration_energies(weak)["2"] - e_weak
assert abs(gain / (2 * weak["N"] * weak["t"]**2 / cavity_gap(weak)) - 1) < 0.02
assert abs(n_weak[1:].sum() / (2 * weak["N"] * weak["t"]**2 / cavity_gap(weak)**2) - 1) < 0.02

# weak hopping from two cation polarons at their fixed geometry
gap_p = -tio2["D"] + 2 * tio2["lm"] + tio2["Vcm"] - tio2["Vmm"]
gap_double = -2 * tio2["D"] + tio2["Uc"] - tio2["Vmm"] + 4 * tio2["lm"]


def exchange(t):
    return 4 * t**4 / gap_p**2 * (2 / gap_double + 1 / (tio2["Um"] - tio2["Vmm"]))


weak = dict(tio2, t=0.03)
y_pair = configuration(weak, 0, 1, 1)
e_zero = solve(dict(weak, t=0.0), y_pair)[0]
e_singlet = solve(weak, y_pair)[0]
e_triplet = solve(weak, y_pair, triplet=True)[0]
assert abs((e_zero - e_singlet) / (2 * weak["t"]**2 / gap_p) - 1) < 0.02
assert abs((e_triplet - e_singlet) / exchange(weak["t"]) - 1) < 0.03

# the two parameter sets with their full hopping
e_mgo, n_mgo, y_mgo = ground(mgo)
e_tio2, n_tio2, y_tio2 = ground(tio2)
assert n_mgo[0] > 1.7
assert n_tio2[0] < 0.15 and np.sort(n_tio2[1:])[1] > 0.9
for n, y in ((n_mgo, y_mgo), (n_tio2, y_tio2)):
    assert np.max(np.abs(n - y)) < 1e-3  # displacement follows occupation
e_mixed, n_mixed, _ = relax(tio2, configuration(tio2, 1, 1))
assert abs(n_mixed[0] - 1) < 0.3 and e_mixed > e_tio2
# the cavity pair of the TiO2-like set is unstable even in its own geometry
n_vertical = solve(dict(tio2, t=0.0), configuration(tio2, 2))[1]
assert cavity_gap(tio2) < 0 and abs(n_vertical[0] - 1) < 1e-6

# one ingredient changed at a time
n_high = ground(dict(tio2, D=mgo["D"]))[1]
n_noU = ground(dict(tio2, Uc=0.0))[1]
n_nolm = ground(dict(tio2, lm=0.0))[1]
assert n_high[0] > 1.9 and n_noU[0] > 1.8
assert 0.6 < n_nolm[0] < 1.4 and np.ptp(n_nolm[1:]) < 0.01

# ---------- site levels for full formal charges in a point-charge lattice ----------
# Scaling all ionic charges down shrinks the MgO-TiO2 contrast in D and then reverses it,
# so this estimate does not by itself explain the order of the two D values.
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10          # eV angstrom
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e20                 # eV angstrom^2
hartree = sc.physical_constants["Hartree energy in eV"][0]
a_mgo, a_rut, c_rut, u = 4.21, 4.59, 2.96, 0.305            # rough structures, angstrom
crystals = {
    "MgO": (np.array([a_mgo] * 3),
            np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5],
                      [.5, 0, 0], [0, .5, 0], [0, 0, .5], [.5, .5, .5]]),
            np.array([2.0] * 4 + [-2.0] * 4), 4, "Mg", 2),
    "TiO2": (np.array([a_rut, a_rut, c_rut]),
             np.array([[0, 0, 0], [.5, .5, .5], [u, u, 0], [-u, -u, 0],
                       [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]]),
             np.array([4.0] * 2 + [-2.0] * 4), 2, "Ti", 4)}


def surroundings(cell, frac, charge, site, counts):
    """Distances and charges of all other ions in a block of cells."""
    grid = np.array(np.meshgrid(*[np.arange(-k, k + 1) for k in counts],
                                indexing="ij")).reshape(3, -1).T
    offset = (grid[:, None, :] + frac[None] - frac[site]) * cell
    r = np.sqrt((offset**2).sum(-1)).ravel()
    q = np.tile(charge, len(grid))
    keep = r > 1e-6
    return r[keep], q[keep]


def screened_potential(cell, frac, charge, site, eta=0.18, cutoff=29.0):
    """Lattice potential relative to its cell average; eta makes the reciprocal part negligible."""
    counts = np.ceil(cutoff / cell).astype(int) + 1
    r, q = surroundings(cell, frac, charge, site, counts)
    near = r < cutoff
    r, q = r[near], q[near]
    return np.sum(q * erfc(eta * r) / r) - 2 * eta * charge[site] / np.sqrt(np.pi), r, q


def added_electron_binding(symbol, charge):
    """Hartree-Fock energy released when the closed-shell ion takes one electron."""
    ion = gto.M(atom=symbol, charge=charge, spin=0, basis="def2-tzvp", verbose=0)
    closed = scf.RHF(ion)
    e_closed = closed.kernel()
    occupied = ion.nelectron // 2
    orb = closed.mo_coeff
    beta = orb[:, :occupied] @ orb[:, :occupied].T
    alpha = orb[:, :occupied + 1] @ orb[:, :occupied + 1].T
    reduced = gto.M(atom=symbol, charge=charge - 1, spin=1, basis="def2-tzvp", verbose=0)
    opened = scf.UHF(reduced)
    e_open = opened.kernel(dm0=np.array([alpha, beta]))
    assert closed.converged and opened.converged
    binding = (e_closed - e_open) * hartree
    frozen = -closed.mo_energy[occupied] * hartree
    assert frozen - 1e-4 < binding < 1.1 * frozen  # relaxation can only add binding
    return binding


# Gaussian electron: potential of a charge at distance R, and kinetic energy
alpha, R = 0.28, 2.1


def density(r):
    return 4 * np.pi * r**2 * (2 * alpha / np.pi)**1.5 * np.exp(-2 * alpha * r**2)


direct = quad(lambda r: density(r) / R, 0, R)[0] + quad(lambda r: density(r) / r, R, 20)[0]
assert abs(direct - erf(np.sqrt(2 * alpha) * R) / R) < 1e-7
kinetic = quad(lambda r: density(r) * (2 * alpha * r)**2 / 2, 0, 20)[0]
assert abs(kinetic - 1.5 * alpha) < 1e-7

point = {}
for name, (cell, frac, charge, o_site, symbol, valence) in crystals.items():
    phi_m = screened_potential(cell, frac, charge, 0)[0]
    phi_o, r, q = screened_potential(cell, frac, charge, o_site)
    block = []
    for site in (0, o_site):
        # same fixed block for both sites: no re-centring beyond the site offset
        rr, qq = surroundings(cell, frac, charge, site, (20, 20, 20))
        block.append(np.sum(qq / rr))
    assert abs(coulomb * ((block[1] - block[0]) - (phi_o - phi_m))) < 0.05
    d_near = r[q > 0].min()
    binding = added_electron_binding(symbol, valence)
    bulk_level = -binding - coulomb * phi_m
    cation = bulk_level - 2 * coulomb / d_near

    def cavity_energy(a):
        return (1.5 * hbar2_m * a - coulomb * phi_o
                + coulomb * np.sum(q * erfc(np.sqrt(2 * a) * r) / r))

    fit = minimize_scalar(cavity_energy, bounds=(0.05, 2.0), method="bounded")
    assert 0.06 < fit.x < 1.9
    point[name] = dict(d=d_near, binding=binding, madelung=-coulomb * phi_m,
                       well=-coulomb * phi_o, bulk=bulk_level, cation=cation,
                       cavity=fit.fun, D=cation - fit.fun)
contrast = point["MgO"]["D"] - point["TiO2"]["D"]
assert contrast > 2.0

# ---------- sizes of neglected effects ----------
n_cc = ground(dict(tio2, tcc=0.1))[1]
temperature = 400.0
kT = sc.k * temperature / sc.e
# both configurations have 12 spin and site arrangements for three cations
ratio = np.exp(-(e_mixed - e_tio2) / kT)
field_shift = 1e8 * point["TiO2"]["d"] * 1e-10
half_band, eps_static, phonon = 2.5, 100.0, 0.05            # rough values
attraction = 2 * coulomb / (eps_static * point["TiO2"]["d"])
g_c, K_c, g_m, K_m = 40.0, 4000.0, 60.0, 3000.0             # eV/nm and eV/nm^2
assert abs(g_c**2 / (2 * K_c) - common["lc"]) < 1e-12
assert abs(g_m**2 / (2 * K_m) - common["lm"]) < 1e-12


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Shared inputs (eV):", {k: v for k, v in common.items() if k != "tcc"})
for name, p in (("MgO-like", mgo), ("TiO2-like", tio2)):
    e = configuration_energies(p)
    print(f"{name} inputs: D={p['D']} eV, N={p['N']}, t={p['t']} eV")
    show(f"{name} cost A1, one electron moved", e["1"] - e["2"])
    show(f"{name} cost A2, two electrons moved", e["0"] - e["2"])
    show(f"{name} vertical gap G of cavity pair", cavity_gap(p))
print(f"Mixed window in D at t=0: {low_edge:.2f} to {high_edge:.2f} eV")
show("MgO-like electrons in cavity", n_mgo[0], "")
show("MgO-like electrons on all cations", n_mgo[1:].sum(), "")
show("Same, from 2Nt^2/G^2", 2 * mgo["N"] * mgo["t"]**2 / cavity_gap(mgo)**2, "")
show("MgO-like vertical triplet cost", solve(mgo, y_mgo, True)[0] - e_mgo)
show("TiO2-like electrons in cavity", n_tio2[0], "")
print("TiO2-like electrons on cations:", np.round(np.sort(n_tio2[1:])[::-1], 3))
show("TiO2-like mixed state, electrons in cavity", n_mixed[0], "")
show("TiO2-like mixed state above ground state", e_mixed - e_tio2)
show("TiO2-like gap G_p", gap_p)
show("TiO2-like double-return energy E_D", gap_double)
show("TiO2-like J from formula", 1e3 * exchange(tio2["t"]), "meV")
j_num = solve(tio2, configuration(tio2, 0, 1, 1), True)[0]
j_num -= solve(tio2, configuration(tio2, 0, 1, 1))[0]
show("TiO2-like J from diagonalization", 1e3 * j_num, "meV")
show("TiO2-like, D raised to 6 eV: in cavity", n_high[0], "")
show("TiO2-like, Uc removed: in cavity", n_noU[0], "")
show("TiO2-like, lm removed: in cavity", n_nolm[0], "")
show("TiO2-like, lm removed: on each cation", n_nolm[1], "")
print(f"Couplings: g_c={g_c}, g_m={g_m} eV/nm; K_c={K_c}, K_m={K_m} eV/nm^2")
show("MgO-like cavity-mode displacement", y_mgo[0] * g_c / K_c, "nm", 4)
show("TiO2-like cation-mode displacement", y_tio2[1:].max() * g_m / K_m, "nm", 4)
print(f"Rough cells (nm): MgO {a_mgo/10:.3f}; TiO2 {a_rut/10:.3f}, {c_rut/10:.3f}, u={u}")
for name, v in point.items():
    print(f"{name} nearest cation-oxygen distance: {v['d']/10:.4f} nm")
    print(f"{name} HF binding of added electron: {v['binding']:.2f} eV")
    print(f"{name} Madelung energy, cation / O site: {v['madelung']:.2f} / {v['well']:.2f} eV")
    print(f"{name} cation level, bulk / by vacancy: {v['bulk']:.2f} / {v['cation']:.2f} eV")
    print(f"{name} cavity level / point-ion D: {v['cavity']:.2f} / {v['D']:.2f} eV")
show("Point-ion D contrast, MgO minus TiO2", contrast, "eV", 2)
show("Model D contrast", mgo["D"] - tio2["D"], "eV", 2)
show("With cation-cation hopping 0.1 eV: in cavity", n_cc[0], "")
print("Same, electrons on cations:", np.round(np.sort(n_cc[1:])[::-1], 3))
print(f"kT at {temperature:.0f} K: {kT:.4f} eV; mixed/ground population, spin splitting neglected: {ratio:.2e}")
show("Direct shift by 1 MV/cm over one Ti-O distance, ionic displacement left out", field_shift, "eV", 4)
e = configuration_energies(mgo)
print(f"MgO A1 + lm - half band width {half_band} eV: "
      f"{e['1'] - e['2'] + mgo['lm'] - half_band:.2f} eV")
print(f"Vacancy-polaron attraction only if bulk screening held at one bond length, permittivity {eps_static:.0f}: {attraction:.3f} eV")
print(f"lm / phonon energy ({phonon} eV): {common['lm'] / phonon:.1f}")
print("no test failed")
```

It prints:

```
Shared inputs (eV): {'Uc': 3.0, 'Um': 4.0, 'Vcm': 1.2, 'Vmm': 0.5, 'lc': 0.2, 'lm': 0.6}
MgO-like inputs: D=6.0 eV, N=6, t=0.5 eV
MgO-like cost A1, one electron moved: 4.200 eV
MgO-like cost A2, two electrons moved: 9.100 eV
MgO-like vertical gap G of cavity pair: 5.000 eV
TiO2-like inputs: D=0.8 eV, N=3, t=0.1 eV
TiO2-like cost A1, one electron moved: -1.000 eV
TiO2-like cost A2, two electrons moved: -1.300 eV
TiO2-like vertical gap G of cavity pair: -0.200 eV
Mixed window in D at t=0: 1.10 to 1.80 eV
MgO-like electrons in cavity: 1.898 
MgO-like electrons on all cations: 0.102 
Same, from 2Nt^2/G^2: 0.120 
MgO-like vertical triplet cost: 5.270 eV
TiO2-like electrons in cavity: 0.017 
TiO2-like electrons on cations: [0.991 0.991 0.   ]
TiO2-like mixed state, electrons in cavity: 0.920 
TiO2-like mixed state above ground state: 0.261 eV
TiO2-like gap G_p: 1.100 eV
TiO2-like double-return energy E_D: 3.300 eV
TiO2-like J from formula: 0.295 meV
TiO2-like J from diagonalization: 0.291 meV
TiO2-like, D raised to 6 eV: in cavity: 1.998 
TiO2-like, Uc removed: in cavity: 1.992 
TiO2-like, lm removed: in cavity: 1.011 
TiO2-like, lm removed: on each cation: 0.330 
Couplings: g_c=40.0, g_m=60.0 eV/nm; K_c=4000.0, K_m=3000.0 eV/nm^2
MgO-like cavity-mode displacement: 0.0190 nm
TiO2-like cation-mode displacement: 0.0198 nm
Rough cells (nm): MgO 0.421; TiO2 0.459, 0.296, u=0.305
MgO nearest cation-oxygen distance: 0.2105 nm
MgO HF binding of added electron: 14.71 eV
MgO Madelung energy, cation / O site: 23.91 / -23.91 eV
MgO cation level, bulk / by vacancy: 9.20 / -4.48 eV
MgO cavity level / point-ion D: -18.93 / 14.44 eV
TiO2 nearest cation-oxygen distance: 0.1947 nm
TiO2 HF binding of added electron: 42.48 eV
TiO2 Madelung energy, cation / O site: 44.74 / -25.88 eV
TiO2 cation level, bulk / by vacancy: 2.26 / -12.53 eV
TiO2 cavity level / point-ion D: -20.22 / 7.69 eV
Point-ion D contrast, MgO minus TiO2: 6.75 eV
Model D contrast: 5.20 eV
With cation-cation hopping 0.1 eV: in cavity: 0.028 
Same, electrons on cations: [0.974 0.974 0.024]
kT at 400 K: 0.0345 eV; mixed/ground population, spin splitting neglected: 5.19e-04
Direct shift by 1 MV/cm over one Ti-O distance, ionic displacement left out: 0.0195 eV
MgO A1 + lm - half band width 2.5 eV: 2.30 eV
Vacancy-polaron attraction only if bulk screening held at one bond length, permittivity 100: 0.148 eV
lm / phonon energy (0.05 eV): 12.0
no test failed
```
